# Error estimate for flat quasi-Fermi levels in a short-base diode

## Statement

Electrons cross the depletion layer of an n–p junction, enter a neutral p-type base of width $W$ and leave through an ohmic contact. Let $F_n$ be the electron quasi-Fermi level and $F_p$ the constant hole level of the neutral base, both as energies. The quantity

$$U=e^{F_n/kT}-e^{F_p/kT}$$

falls from its value on the n side to zero at the contact. The share of this fall that lies in the depletion layer is

$$\delta=\frac{l}{l+W},\qquad l=\int_{\text{layer}}e^{-q\psi/kT}\,dx ,\tag{1}$$

where $\psi$ is the electrostatic potential measured from the neutral base. The electron current density is

$$J=J_0\left(e^{qV/kT}-1\right),\qquad J_0=\frac{qD_nn_0}{W+l},\tag{2}$$

with $n_0$ the equilibrium electron density of the base and $D_n$ the electron diffusion coefficient. The electron density at the base edge of the layer is

$$n(0)=n_0\,\frac{l+W e^{qV/kT}}{l+W}.\tag{3}$$

At large reverse bias it tends to $n_0l/(l+W)$, which becomes $n_0l/W$ for $l\ll W$. For an abrupt junction whose potential drop on the p side is many times $kT/q$,

$$l=\sqrt{\frac{\pi}{2}}\,L_D,\qquad L_D=\sqrt{\frac{\varepsilon kT}{q^2N_A}},\tag{4}$$

where $L_D$ is the Debye length of the p side, $N_A$ its acceptor density and $\varepsilon$ the permittivity.

A flat $F_n$ across the layer corresponds to $l=0$. It overestimates $J_0$ by the fraction $l/W$.

## Conventions

The $x$ axis points from the n side to the p side. The depletion layer occupies $-w<x<0$, the neutral base $0<x<W$. Forward bias has $V>0$, and $J$ is positive when electrons flow toward $+x$. The hole current is not part of $J$. The width $W$ is the neutral width at the bias considered.

With $\theta=q\psi/kT$ and $v=qV/kT$, the base has $\theta=0$ and the n-side edge has $\theta(-w)=q(V_{bi}-V)/kT$, where $V_{bi}$ is the built-in voltage. The donor density is $N_D$. In equilibrium the Boltzmann relation gives $N_D=n_0e^{qV_{bi}/kT}$.

## Worked case: silicon with a 100 nm base

The temperature is 300 K, the neutral width is 100 nm, and the static dielectric constant of Si is 11.7 (compiled value, Ioffe Institute, 300 K). The assumed model parameters are $N_A=$ 10¹⁷ cm⁻³, $N_D=$ 10¹⁸ cm⁻³, $V_{bi}=$ 0.9 V and $D_n=$ 20 cm²/s. They give $n_0=N_De^{-qV_{bi}/kT}=$ 760 cm⁻³.

| Quantity | Value in the model |
|---|---|
| Debye length $L_D$ | 12.9 nm |
| Length $l$ | 16.2 nm |
| Share $\delta=l/(l+W)$ | 13.9 % |
| $J_0$ with flat $F_n$, $qD_nn_0/W$ | 2.43 × 10⁻¹⁰ A/cm² |
| $J_0$ from (2) | 2.10 × 10⁻¹⁰ A/cm² |
| Overestimate $l/W$ | 16.2 % |

At a forward bias of 0.5 V, equation (3) makes $F_n$ fall by 3.88 meV across the layer.

Consider next a diode that has the same neutral width at a reverse bias of 1 V. Its edge density is 106 cm⁻³, whereas a flat $F_n$ would give $n_0e^v=$ 1.21 × 10⁻¹⁴ cm⁻³. Between the n side and the base edge $F_n$ rises by 949 meV. Most of the applied splitting therefore lies inside the layer, although the error in $J_0$ is still $l/W$.

## First derivation: integrating the quasi-Fermi gradient

**Current in the layer.** The electron current density along $+x$ is

$$J_n=\mu_n n\frac{dF_n}{dx}=-J ,$$

where $\mu_n$ is the mobility. Define $u=e^{(F_n-F_p)/kT}$. Boltzmann statistics give $n=n_0e^{\theta}u$. Since $dF_n/dx=(kT/u)\,du/dx$ and $\mu_nkT=qD_n$,

$$J=-qD_nn_0e^{\theta}\frac{du}{dx}.\tag{5}$$

Without generation or recombination, $J$ is the same at every $x$. Dividing (5) by $e^\theta$ and integrating across the layer yields

$$u(-w)-u(0)=\frac{J}{qD_nn_0}\int_{-w}^{0}e^{-\theta}dx=\frac{J\,l}{qD_nn_0}.\tag{6}$$

**Current in the base.** Here $\theta=0$, so the same integration gives

$$u(0)-u(W)=\frac{J\,W}{qD_nn_0}.\tag{7}$$

**Boundary values.** The contact holds $n=n_0$, hence $u(W)=1$. At the n-side edge $F_n-F_p=qV$, hence $u(-w)=e^v$. Adding (6) and (7) gives

$$e^v-1=\frac{J\,(l+W)}{qD_nn_0},$$

which is (2). Since $U=e^{F_p/kT}(u-1)$, the share of the fall in the layer is (6) divided by this sum, which is (1). Equation (7) then gives

$$u(0)=1+(e^v-1)\frac{W}{l+W}=\frac{l+We^v}{l+W}.$$

Multiplication by $n_0$ gives (3).

**The length $l$.** On the p side of the abrupt layer the charge density is $-qN_A$. Poisson's equation is $\psi''=qN_A/\varepsilon$, with $\psi=\psi'=0$ at $x=0$. Therefore $\theta=x^2/2L_D^2$ for $-w_p<x<0$, where $w_p$ is the depleted width on the p side. Its contribution is

$$l_p=\int_0^{w_p}e^{-x^2/2L_D^2}dx=\sqrt{\frac{\pi}{2}}\,L_D\,\mathrm{erf}\!\left(\frac{w_p}{\sqrt2L_D}\right).$$

On the n side $\theta$ is at least $\theta_p=w_p^2/2L_D^2$. The depleted width there is $w_n=w_pN_A/N_D$ by charge neutrality, so that

$$0<l_n\le w_n e^{-\theta_p}=\frac{N_A}{N_D}L_D\sqrt{2\theta_p}\,e^{-\theta_p}.$$

For $\theta_p\to\infty$ at fixed doping, the error function tends to 1 and $l_n$ tends to zero. This proves (4).

**The level itself.** From $F_n=F_p+kT\ln u$, the fall across the layer is

$$F_n(-w)-F_n(0)=kT\ln\frac{e^v(l+W)}{l+We^v}.\tag{8}$$

For $e^v\to\infty$ it tends to $kT\ln(1+l/W)$. For $e^v\to0$, the level at the base edge tends to $F_p-kT\ln(1+W/l)$, and the remaining splitting lies in the layer.

## Second derivation: counting electrons that cross

This route uses the random motion of independent electrons and two reservoir densities. It needs no quasi-Fermi level.

**Hopping rates.** Divide $-w\le x\le W$ into $N$ steps of length $a$, with sites $i=0,\dots,N$. Let $m_i=n_0e^{\theta_i}$ be the Boltzmann density that matches the contact. An electron at site $i$ hops right at rate $p_i$ and left at rate $r_i$:

$$p_i=\frac{D_n}{a^2}e^{\theta_{i+1/2}-\theta_i},\qquad r_i=\frac{D_n}{a^2}e^{\theta_{i-1/2}-\theta_i}.$$

These rates obey detailed balance,

$$m_ip_i=m_{i+1}r_{i+1}=g_i,\qquad g_i=\frac{D_nn_0}{a^2}e^{\theta_{i+1/2}} .$$

As $a\to0$, the diffusion coefficient $a^2(p_i+r_i)/2$ tends to $D_n$ and the drift velocity $a(p_i-r_i)$ tends to $D_n\,d\theta/dx$. The walk thus has the mobility $qD_n/kT$.

**Probability of reaching the n side.** Let $\phi_i$ be the probability that an electron at site $i$ reaches site 0 before site $N$. Then $\phi_0=1$ and $\phi_N=0$. Conditioning on the next hop gives

$$p_i(\phi_{i+1}-\phi_i)+r_i(\phi_{i-1}-\phi_i)=0 .$$

Multiplying by $m_i$ shows that $g_i(\phi_i-\phi_{i+1})$ has one common value $G$ for all steps. Summing the differences $\phi_i-\phi_{i+1}=G/g_i$ gives

$$G=\left(\sum_{i=0}^{N-1}\frac1{g_i}\right)^{-1}.$$

**Two opposing flows.** The contact holds the density $m_N=n_0$. Per unit area, the flow of electrons that leave it and reach the n side before returning is

$$a\,m_Nr_N\phi_{N-1}=a\,g_{N-1}\phi_{N-1}=aG .$$

The n-side edge holds the density $N_D=n_0e^{qV_{bi}/kT}=m_0e^v$. The flow from it that reaches the contact before returning is

$$a\,m_0e^vp_0(1-\phi_1)=a\,e^vg_0(1-\phi_1)=aG\,e^v .$$

The net flow toward the contact is $aG(e^v-1)$. Inserting $g_i$,

$$aG=\frac{D_nn_0}{\sum_i a\,e^{-\theta_{i+1/2}}}\;\longrightarrow\;\frac{D_nn_0}{l+W}\qquad(a\to0),$$

because the sum becomes the integral of $e^{-\theta}$ over the layer and the base. Multiplication by $q$ gives (2).

**Edge density.** Consider the trial density

$$n_i=m_i\left[(1-\phi_i)+e^v\phi_i\right].$$

It equals $m_0e^v$ at site 0 and $m_N$ at site $N$. Its net hopping rate across each step is

$$p_in_i-r_{i+1}n_{i+1}=g_i(e^v-1)(\phi_i-\phi_{i+1})=G(e^v-1).$$

This is the same for all steps, so the density is stationary. In the limit $a\to0$, the fall of $\phi$ between two points is proportional to the integral of $e^{-\theta}$ between them. Hence $\phi(0)=W/(l+W)$, and $n(0)=n_0[1+(e^v-1)\phi(0)]$ is (3).

The ratio $n/m$ plays the part of $u$ in the statement. It equals $1+(e^v-1)\phi$, so the share of its fall in the layer is $1-\phi(0)=l/(l+W)$, which is (1).

**The length $l$ from the field.** On the p side, multiply $\theta''=1/L_D^2$ by $\theta'$ and integrate from the field-free edge. This gives $|\theta'|=\sqrt{2\theta}/L_D$. With $\theta$ as the variable,

$$l_p=L_D\int_0^{\theta_p}\frac{e^{-\theta}}{\sqrt{2\theta}}\,d\theta\;\longrightarrow\;\frac{L_D}{\sqrt2}\,\Gamma\!\left(\tfrac12\right)=\sqrt{\frac{\pi}{2}}\,L_D\qquad(\theta_p\to\infty).$$

The field is continuous at the junction and decreases from there to zero across the n side. Charge neutrality gives $w_n=(N_A/N_D)L_D\sqrt{2\theta_p}$, and $e^{-\theta}\le e^{-\theta_p}$ holds on that side. Its contribution is at most $w_ne^{-\theta_p}$, which vanishes in the same limit. This is (4).

## Base with recombination

Let electrons in the base have a lifetime $\tau$ and diffusion length $L_n=\sqrt{D_n\tau}$, while the layer remains free of recombination. The excess density obeys $D_nn''=(n-n_0)/\tau$ and vanishes at the contact:

$$n-n_0=[n(0)-n_0]\frac{\sinh[(W-x)/L_n]}{\sinh(W/L_n)} .$$

The current entering the base is $J=qD_n[n(0)-n_0]/\Lambda$, with

$$\Lambda=L_n\tanh\frac{W}{L_n}.$$

Together with (6), this replaces $W$ by $\Lambda$ in (1), (2) and (3), where $J$ now denotes the current through the layer. For $L_n\to\infty$, $\Lambda\to W$. For $W\to\infty$, $\Lambda\to L_n$, so that

$$\delta=\frac{l}{l+L_n},\qquad J_0=\frac{qD_nn_0}{L_n+l}.$$

With an assumed $L_n$ of 10000 nm and the layer of the worked case, the long-base share is 0.162 %.

## What each route assumes

**Both routes** take a one-dimensional steady state, Boltzmann statistics, a constant $D_n$, and no generation or recombination in the layer or the short base. The base is field-free and its electron density is small compared with $N_A$. The contact holds $n_0$, and the n-side edge holds $N_D$. Equation (4) also requires uniform doping on each side, a fully depleted layer with abrupt edges, and $\theta_p\gg1$.

**The first route** takes a local current law, $J_n=\mu_nn\,dF_n/dx$, and the Einstein relation $\mu_nkT=qD_n$. It assigns a quasi-Fermi level to the electrons at every point of the layer.

**The second route** takes independent electrons that hop between neighbouring sites, with rates that obey detailed balance, and the limit of vanishing step length. The Einstein relation follows from these rates. The quasi-Fermi level is not needed for the current or the edge density.